# Why complementary thin masks do not give complementary aerial images: verification in Python

```python
"""
Result under test: thin masks t and 1-t give image amplitudes E_A + E_B = E_0,
but intensities I_A + I_B = I_0 - X, with X = 2 Re<conj(E_A) E_B>.
E_0, I_0: clear-mask amplitude and intensity; < >: average over source points.
Mask A: clear slits; mask B: dark lines of the same width and period.
sigma: source radius / pupil radius; c_n: Fourier coefficients of a mask.
P_n: fraction of source points whose diffraction order n passes the pupil.
Mean over a period: X = 2 sum |c_n|^2 (P_0 - P_n).
Lengths are in nm on the wafer scale, except the absorber thickness, which is
the actual thickness on the mask.
"""
import numpy as np
from scipy.special import sici

wavelength, aperture, reduction = 193.0, 0.75, 4.0
period, slit_width = 600.0, 180.0
fraction = slit_width / period
order_step = wavelength / (period * aperture)
x = np.arange(-300.0, 300.0, 1.0)
centre, edge = 300, 390
orders = np.arange(-22, 23)


def opening(n, width, position):
    """Fourier coefficients of one clear opening, in fractions of a period."""
    n = np.asarray(n)
    return width * np.sinc(n * width) * np.exp(-2j * np.pi * n * position)


def mask_a(n):
    return opening(n, fraction, 0.0)


def mask_b(n):
    return opening(n, 1.0 - fraction, 0.5)


def clear(n):
    return (np.asarray(n) == 0).astype(complex)


def source_points(sigma):
    if sigma == 0:
        return np.zeros((1, 2))
    step = min(sigma / 40, 0.05)
    half = int(np.ceil(sigma / step))
    axis = (np.arange(-half, half) + 0.5) * step
    sx, sy = np.meshgrid(axis, axis)
    inside = sx**2 + sy**2 <= sigma**2
    return np.column_stack([sx[inside], sy[inside]])


def amplitude(mask, positions, source, defocus=0.0):
    """Image amplitude for each source point (rows) and position (columns)."""
    rho2 = (source[:, :1] + orders * order_step)**2 + source[:, 1:]**2
    passed = rho2 <= 1.0
    axial = np.sqrt(1 - aperture**2 * np.minimum(rho2, 1.0))
    pupil = passed * np.exp(2j * np.pi * defocus / wavelength * axial)
    waves = np.exp(2j * np.pi * np.outer(orders, positions) / period)
    return (pupil * mask(orders)) @ waves


def intensity(field):
    return np.mean(np.abs(field)**2, axis=0)


def printed_width(profile, level):
    """Full width between the first crossings on each side of the centre."""
    g = profile[centre:] - level
    change = np.nonzero(g[:-1] * g[1:] <= 0)[0]
    if len(change) == 0:
        return 0.0
    i = change[0]
    return 2 * (x[centre + i] + g[i] / (g[i] - g[i + 1]))


def lens_area(a, b, d):
    """Common area of two discs of radii a and b at centre distance d."""
    if d >= a + b:
        return 0.0
    if d <= abs(a - b):
        return np.pi * min(a, b)**2
    u = np.clip((d*d + a*a - b*b) / (2*d*a), -1, 1)
    v = np.clip((d*d + b*b - a*a) / (2*d*b), -1, 1)
    root = (-d + a + b) * (d + a - b) * (d - a + b) * (d + a + b)
    return a*a*np.arccos(u) + b*b*np.arccos(v) - 0.5*np.sqrt(max(root, 0))


def mean_interference(sigma):
    """Order-sum prediction of the mean of X, divided by I_0."""
    r = max(sigma, 1e-6)
    n = np.arange(1, 4001)
    p0 = lens_area(1.0, r, 0.0)
    pn = np.array([lens_area(1.0, r, k * order_step) for k in n])
    return 4 * np.sum(np.abs(mask_a(n))**2 * (1 - pn / p0))


# Mask coefficients against direct quadrature of the transmission.
cells = 24000
u = (np.arange(cells) + 0.5) / cells - 0.5
open_a = np.abs(u) < fraction / 2
for n in range(6):
    kernel = np.exp(-2j * np.pi * n * u)
    assert abs(np.mean(open_a * kernel) - mask_a(n)) < 1e-6
    assert abs(np.mean(~open_a * kernel) - mask_b(n)) < 1e-6

print("INPUT: wavelength %.0f nm, NA %.2f, reduction %.0f"
      % (wavelength, aperture, reduction))
print("INPUT: period %.0f nm, slit or line width %.0f nm"
      % (period, slit_width))
print("order spacing / pupil radius: %.4f" % order_step)
print("c_0, c_1, c_2 of mask A: %.4f %.4f %.4f"
      % tuple(mask_a(np.arange(3)).real))
print("c_0, c_1, c_2 of mask B: %.4f %.4f %.4f"
      % tuple(mask_b(np.arange(3)).real))

# Coherent axial illumination in focus.
axial_source = source_points(0)
field_a = amplitude(mask_a, x, axial_source)
field_b = amplitude(mask_b, x, axial_source)
coherent_a, coherent_b = intensity(field_a), intensity(field_b)
for name, i in (("centre", centre), ("edge", edge)):
    print("coherent %s: E_A %.4f, E_B %.4f"
          % (name, field_a[0, i].real, field_b[0, i].real))
    print("  I_A %.4f, I_B %.4f, sum %.4f, 1-I_A %.4f"
          % (coherent_a[i], coherent_b[i], coherent_a[i] + coherent_b[i],
             1 - coherent_a[i]))
total = coherent_a + coherent_b
print("coherent sum over a period: min %.4f, max %.4f, mean %.4f"
      % (total.min(), total.max(), total.mean()))
assert coherent_a.max() > 1 and total.min() < 0.51

# Isolated edge: long-period order sum against the sine-integral formula.
long_period = 200000.0
odd = np.arange(1, int(aperture * long_period / wavelength) + 1, 2)
for distance in (0.0, 50.0, wavelength / (2 * aperture), 250.0):
    summed = 0.5 + np.sum(2 / (np.pi * odd)
                          * np.sin(2*np.pi*odd*distance/long_period))
    formula = 0.5 + sici(2*np.pi*aperture*distance/wavelength)[0] / np.pi
    assert abs(summed - formula) < 3e-3
    if distance in (0.0, wavelength / (2 * aperture)):
        print("isolated edge, x %.1f nm: E_A %.4f, I_A %.4f, I_B %.4f"
              % (distance, formula, formula**2, (1 - formula)**2))

# Source size: amplitude sum, intensity law, lower bound and mean rule.
coarse = x[::15]
largest = {}
print("sigma | sum/I_0 at centre, at edge | mean X/I_0: images, orders")
for sigma in (0, 0.3, 0.6, 0.9, 4, 8):
    source = source_points(sigma)
    fa = amplitude(mask_a, coarse, source)
    fb = amplitude(mask_b, coarse, source)
    f0 = amplitude(clear, coarse, source)
    assert np.max(np.abs(fa + fb - f0)) < 1e-10
    ia, ib, i0 = intensity(fa), intensity(fb), intensity(f0)
    cross = np.mean(2 * np.real(np.conj(fa) * fb), axis=0)
    from_a = i0 - np.mean(2*np.real(np.conj(f0)*fa), axis=0) + ia
    assert np.allclose(ia + ib, i0 - cross, atol=1e-10)
    assert np.allclose(ib, from_a, atol=1e-10)
    ratio = (ia + ib) / i0
    assert ratio.min() >= 0.5 - 1e-10
    measured, predicted = np.mean(cross / i0), mean_interference(sigma)
    # The tolerance covers the square source grid at the pupil rim.
    assert abs(measured - predicted) < 5e-3
    largest[sigma] = np.max(np.abs(ratio - 1))
    print("%4.1f | %.4f %.4f | %.4f %.4f"
          % (sigma, ratio[20], ratio[26], measured, predicted))
assert largest[8] < largest[4] < largest[0.9]
print("largest |sum/I_0 - 1|: sigma 0.9 %.3f, 4 %.3f, 8 %.3f"
      % (largest[0.9], largest[4], largest[8]))
print("sine of mask-side source angle at sigma 4: %.2f, at 8: %.2f"
      % (4 * aperture / reduction, 8 * aperture / reduction))

# Widths of the bright slit (A) and of the dark line (B) at a threshold.
source = source_points(0.6)
partial_a = intensity(amplitude(mask_a, x, source))
partial_b = intensity(amplitude(mask_b, x, source))
widths = {}
print("widths in nm: slit A, line B, line expected from 1-I_A")
for name, ia, ib in (("coherent", coherent_a, coherent_b),
                     ("sigma 0.6", partial_a, partial_b)):
    for level in (0.25, 0.30):
        w = [printed_width(p, level) for p in (ia, ib, 1 - ia)]
        widths[name, level] = w
        print("%s, threshold %.2f: %.1f %.1f %.1f" % (name, level, *w))
w = widths["coherent", 0.25]
assert abs(w[0] - w[1]) < 0.05
w = widths["coherent", 0.30]
assert abs(w[0] - w[1]) > 1

film = -np.sqrt(0.06)
print("6 percent phase-shifting film: t %.3f, 1-t %.3f, tone-swap sum %.3f"
      % (film, 1 - film, 1 + film))


# Maxwell solution of the absorber grating, electric field along the lines.
glass, absorber, thickness = 1.56, 0.85 + 1.65j, 80.0


def grating(mask, index, half_orders):
    """Transmitted orders and total outgoing power for normal incidence."""
    n = np.arange(-half_orders, half_orders + 1)
    kx = n * wavelength / (reduction * period)
    k0d = 2 * np.pi * thickness / wavelength
    difference = n[:, None] - n[None, :]
    eps = index**2 * (difference == 0) + (1 - index**2) * mask(difference)
    q2, modes = np.linalg.eig(np.diag(kx**2) - eps)
    q = np.sqrt(q2.astype(complex))
    decay = np.exp(-q * k0d)
    k_in = np.sqrt(glass**2 - kx**2 + 0j)
    k_out = np.sqrt(1 - kx**2 + 0j)
    slope = modes * q
    inlet, outlet = 1j*k_in[:, None]*modes, 1j*k_out[:, None]*modes
    matrix = np.block([[inlet - slope, (inlet + slope) * decay],
                       [(-slope - outlet) * decay, slope - outlet]])
    incident = (n == 0).astype(complex)
    drive = np.concatenate([2j * k_in * incident, 0 * incident])
    down, up = np.split(np.linalg.solve(matrix, drive), 2)
    sent = modes @ (decay * down + up)
    back = modes @ (down + decay * up) - incident
    power = np.sum(k_in.real*np.abs(back)**2 + k_out.real*np.abs(sent)**2)
    return sent, power / glass


def no_opening(n):
    return np.zeros(np.shape(n), dtype=complex)


phase = 2 * np.pi * thickness / wavelength
clear_amplitude = 2 * glass / (glass + 1) * np.exp(1j * phase)
t_in = 2 * glass / (glass + absorber)
t_out = 2 * absorber / (absorber + 1)
r_in = (absorber - glass) / (absorber + glass)
r_out = (absorber - 1) / (absorber + 1)
hop = np.exp(1j * absorber * phase)
film_formula = t_in * t_out * hop / (1 - r_in * r_out * hop**2)
film_solver = grating(no_opening, absorber, 5)[0][5]
assert abs(film_formula - film_solver) < 1e-10
assert abs(grating(mask_a, 1.5, 30)[1] - 1) < 1e-8


def thick_orders(mask, half_orders):
    sent = grating(mask, absorber, half_orders)[0] / clear_amplitude
    return sent[half_orders - 2:half_orders + 3]


thick_a, thick_b = thick_orders(mask_a, 80), thick_orders(mask_b, 80)
shift = max(np.max(np.abs(thick_a - thick_orders(mask_a, 40))),
            np.max(np.abs(thick_b - thick_orders(mask_b, 40))))
assert shift < 3e-3

# Size of neglected effects for the coherent example.
low = np.arange(-2, 3)
waves = np.exp(2j * np.pi * np.outer(low, x) / period)
sine = low * wavelength / period
cosine = np.sqrt(1 - sine**2)
radiometric = np.sqrt(np.sqrt(1 - (sine / reduction)**2) / cosine)


def report(name, ia, ib):
    print("%s: %.3f %.3f | %.3f %.3f"
          % (name, ia[centre], ib[centre], ia[edge], ib[edge]))


print("NEGLECTED EFFECTS, coherent: I_A I_B at centre | I_A I_B at edge")
report("thin scalar model", coherent_a, coherent_b)
pair = [amplitude(m, x, axial_source, 100.0) for m in (mask_a, mask_b)]
defocused = [intensity(f) for f in pair]
assert np.min(defocused[0] + defocused[1]) >= 0.5 - 1e-10
report("defocus 100 nm", *defocused)
report("radiometric factor",
       *[np.abs((m(low) * radiometric) @ waves)**2 for m in (mask_a, mask_b)])
report("field across the lines, image in air",
       *[np.abs((m(low) * cosine) @ waves)**2
         + np.abs((m(low) * sine) @ waves)**2 for m in (mask_a, mask_b)])
thick_field_a, thick_field_b = thick_a @ waves, thick_b @ waves
report("80 nm absorber", np.abs(thick_field_a)**2, np.abs(thick_field_b)**2)
defect = np.max(np.abs(thick_field_a + thick_field_b - 1))
assert defect > 3 * shift
print("absorber index (rough): %.2f + %.2fi, glass %.2f, thickness %.0f nm"
      % (absorber.real, absorber.imag, glass, thickness))
print("unbroken absorber, intensity relative to clear: %.1e"
      % abs(film_formula / clear_amplitude)**2)
print("thick masks: largest |E_A+E_B-E_0|/|E_0| %.4f" % defect)
print("convergence: order-amplitude shift, 81 to 161 orders: %.1e" % shift)
print("done: every assertion held")
```

Output:

```
INPUT: wavelength 193 nm, NA 0.75, reduction 4
INPUT: period 600 nm, slit or line width 180 nm
order spacing / pupil radius: 0.4289
c_0, c_1, c_2 of mask A: 0.3000 0.2575 0.1514
c_0, c_1, c_2 of mask B: 0.7000 -0.2575 -0.1514
coherent centre: E_A 1.1178, E_B -0.1178
  I_A 1.2494, I_B 0.0139, sum 1.2633, 1-I_A -0.2494
coherent edge: E_A 0.5092, E_B 0.4908
  I_A 0.2593, I_B 0.2409, sum 0.5002, 1-I_A 0.7407
coherent sum over a period: min 0.5000, max 1.2633, mean 0.9369
isolated edge, x 0.0 nm: E_A 0.5000, I_A 0.2500, I_B 0.2500
isolated edge, x 128.7 nm: E_A 1.0895, I_A 1.1870, I_B 0.0080
sigma | sum/I_0 at centre, at edge | mean X/I_0: images, orders
 0.0 | 1.2633 0.5002 | 0.0631 0.0630
 0.3 | 1.1109 0.5224 | 0.0844 0.0845
 0.6 | 1.0047 0.5443 | 0.1031 0.1031
 0.9 | 0.8134 0.6404 | 0.1637 0.1635
 4.0 | 0.9732 0.9504 | 0.0250 0.0224
 8.0 | 0.9835 0.9746 | 0.0136 0.0109
largest |sum/I_0 - 1|: sigma 0.9 0.360, 4 0.050, 8 0.025
sine of mask-side source angle at sigma 4: 0.75, at 8: 1.50
widths in nm: slit A, line B, line expected from 1-I_A
coherent, threshold 0.25: 181.8 181.8 107.5
coherent, threshold 0.30: 172.6 191.0 114.2
sigma 0.6, threshold 0.25: 193.5 183.5 91.7
sigma 0.6, threshold 0.30: 181.5 196.6 101.9
6 percent phase-shifting film: t -0.245, 1-t 1.245, tone-swap sum 0.755
NEGLECTED EFFECTS, coherent: I_A I_B at centre | I_A I_B at edge
thin scalar model: 1.249 0.014 | 0.259 0.241
defocus 100 nm: 1.142 0.089 | 0.282 0.220
radiometric factor: 1.374 0.030 | 0.254 0.246
field across the lines, image in air: 1.039 0.000 | 0.367 0.337
80 nm absorber: 1.232 0.015 | 0.254 0.236
absorber index (rough): 0.85 + 1.65i, glass 1.56, thickness 80 nm
unbroken absorber, intensity relative to clear: 3.2e-04
thick masks: largest |E_A+E_B-E_0|/|E_0| 0.0748
convergence: order-amplitude shift, 81 to 161 orders: 2.5e-04
done: every assertion held
```
